# Source-drain partition of gate-to-channel tunnelling current in a MOS transistor: a program that tests the result

```python
"""Source-drain partition of gate-to-channel tunnelling current.

Result under test: for local leakage J = J0 exp(-B V) and V = VD*x, x = y/L,
    Igs/I0 = (u - 1 + exp(-u))/u^2,   Igd/I0 = (1 - (1+u) exp(-u))/u^2,
with u = B*VD and I0 = W*L*J0; the drain fraction tends to 1/2 at u = 0.
Igs and Igd are the changes of the terminal currents caused by leakage.
Channel solutions use x and the scaled current i = I*L/(W*mu*C) in V^2,
where mu is mobility and C the oxide capacitance per area.
Device quantities are held in SI units, except barrier and level energies
in eV, and converted where needed when printed.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import solve_ivp
from scipy.optimize import brentq

nodes, weights = np.polynomial.legendre.leggauss(80)
X = 0.5 * (nodes + 1.0)
WX = 0.5 * weights


def integral(values):
    """Integral over 0 < x < 1 of a function sampled on X."""
    return float(np.sum(WX * values))


def closed_split(u):
    """Source and drain parts divided by I0, for nonzero u."""
    source = (u + np.expm1(-u)) / u**2
    drain = (-np.expm1(-u) - u * np.exp(-u)) / u**2
    return source, drain


def closed_fraction(u):
    return 1.0 / u - 1.0 / np.expm1(u)


def mean_position(density):
    return integral(X * density) / integral(density)


def solve_channel(charge, leak, vd, vcrit=np.inf):
    """Solve continuity and transport with both terminal voltages fixed."""
    def rhs(x, state):
        v, i = state
        return [i / (charge(v) - i / vcrit), -leak(v)]

    def march(i_start, dense=False):
        return solve_ivp(rhs, (0.0, 1.0), [0.0, i_start], method="DOP853",
                         rtol=1e-12, atol=1e-14, dense_output=dense)

    guess = vd * integral(charge(vd * X)) / (1.0 + vd / vcrit)
    i_source = brentq(lambda i: march(i).y[0, -1] - vd,
                      guess - 0.002, guess + leak(0.0) + 0.002, xtol=1e-15)
    return march(i_source, True)


def no_leak(v):
    return 0.0 * v


def terminal_changes(charge, leak, vd, vcrit=np.inf):
    on = solve_channel(charge, leak, vd, vcrit)
    off = solve_channel(charge, no_leak, vd, vcrit)
    return on.y[1, 0] - off.y[1, 0], off.y[1, -1] - on.y[1, -1], on


# Closed forms against direct quadrature, including reversed drain bias
for u in (-3.0, -0.5, 0.2, 1.0, 4.0, 15.0):
    density = np.exp(-u * X)
    source, drain = closed_split(u)
    assert np.isclose(source, integral((1 - X) * density), rtol=1e-10)
    assert np.isclose(drain, integral(X * density), rtol=1e-10)
    assert np.isclose(closed_fraction(u), mean_position(density), rtol=1e-10)
    assert np.isclose(closed_fraction(-u), 1 - mean_position(density),
                      rtol=1e-10)

# Small-u expansions, large-u limit, and slope equal to minus the variance
small = 0.1
density = np.exp(-small * X)
series = 0.5 - small / 12 + small**3 / 720
assert abs(mean_position(density) - series) < 1e-9
tiny = 1e-3
density = np.exp(-tiny * X)
assert abs(integral((1 - X) * density) - (0.5 - tiny / 6)) < 1e-7
assert abs(integral(X * density) - (0.5 - tiny / 3)) < 2e-7
assert abs(40.0 * mean_position(np.exp(-40.0 * X)) - 1) < 1e-8
for u in (0.5, 2.0, 6.0):
    density = np.exp(-u * X)
    mean = mean_position(density)
    variance = integral((X - mean)**2 * density) / integral(density)
    step = 1e-4
    slope = (closed_fraction(u + step) - closed_fraction(u - step)) / (2*step)
    assert abs(slope + variance) < 1e-7


# Lever rule for strong leakage and non-uniform charge
def falling_charge(v):
    return 0.9 - v


def strong_leak(v):
    return 0.05 * np.exp(-2.5 * v)


gain, loss, solution = terminal_changes(falling_charge, strong_leak, 0.3)
leak_profile = strong_leak(solution.sol(X)[0])
assert abs(gain - integral((1 - X) * leak_profile)) < 1e-8
assert abs(loss - integral(X * leak_profile)) < 1e-8

# Velocity saturation changes the weight when the potential is not linear
vcrit_test = 1.0
gain, loss, solution = terminal_changes(falling_charge, strong_leak, 0.3,
                                        vcrit_test)
potential = solution.sol(X)[0]
leak_profile = strong_leak(potential)
weight = ((1 - X) + (0.3 - potential) / vcrit_test) / (1 + 0.3 / vcrit_test)
assert abs(gain - integral(weight * leak_profile)) < 1e-8
assert abs(loss - integral((1 - weight) * leak_profile)) < 1e-8
assert abs(gain - integral((1 - X) * leak_profile)) > 1e-5


# Uniform charge: terminal currents approach the closed form as leakage weakens
def uniform_charge(v):
    return 0.9 + 0.0 * v


for vcrit_test in (np.inf, 2.0):
    errors = []
    for strength in (1e-3, 1e-4):
        gain, loss, _ = terminal_changes(
            uniform_charge, lambda v: strength * np.exp(-4.0 * v),
            0.5, vcrit_test)
        source, drain = closed_split(2.0)
        errors.append(max(abs(gain / strength - source),
                          abs(loss / strength - drain)))
    assert errors[1] < 1e-4
    assert 8.0 < errors[0] / errors[1] < 12.0

# Equal split at zero drain bias although strong leakage bends the potential
zero_bias = solve_channel(falling_charge, strong_leak, 0.0)
zero_source, zero_drain = zero_bias.y[1, 0], -zero_bias.y[1, -1]
zero_rise = float(np.max(zero_bias.sol(X)[0]))
assert abs(zero_source - zero_drain) < 1e-10
assert zero_rise > 1e-3

# Example: rough parameters of a silicon transistor with thin silicon dioxide
e, hbar = const.e, const.hbar
thickness, kappa = 1.5e-9, 3.9
barrier_eV, mass_ratio = 3.1, 0.4
length, width = 1e-6, 1e-6
vg, vt, vdep, vd = 1.2, 0.3, 0.3, 0.3
mobility, vsat = 0.020, 1e5
attempt_rate, temperature = 1e13, 300.0
overlap, level_eV, surface_bending = 20e-9, 0.2, 0.95
vov = vg - vt
cap = kappa * const.epsilon_0 / thickness
mass = mass_ratio * const.m_e
vox0 = vov + vdep


def action(vox, barrier=barrier_eV):
    """WKB exponent of a trapezoidal barrier."""
    top, end = barrier * e, (barrier - vox) * e
    return (4 * thickness * np.sqrt(2 * mass) * (top**1.5 - end**1.5)
            / (3 * hbar * e * vox))


def decay_rate(barrier=barrier_eV, body=1.0):
    """Minus the logarithmic slope of leakage at the source, in 1/V."""
    exit_term = 2*thickness*np.sqrt(2*mass*(barrier - vox0)*e) / hbar
    return body / vov + (action(vox0, barrier) - exit_term) / vox0


def leakage(v, barrier=barrier_eV, body=1.0):
    """Local tunnelling current density in A/m^2."""
    return (cap * (vov - body * v) * attempt_rate
            * np.exp(-action(vov + vdep - v, barrier)))


wkb_direct = 2 * thickness * integral(
    np.sqrt(2 * mass * e * (barrier_eV - vox0 * X)) / hbar)
assert np.isclose(action(vox0), wkb_direct, rtol=1e-10)
body_factor = 1 + vdep / (2 * surface_bending)
for barrier, body in ((barrier_eV, 1.0), (barrier_eV - level_eV, body_factor)):
    h = 1e-4
    numeric = -(np.log(leakage(h, barrier, body))
                - np.log(leakage(-h, barrier, body))) / (2 * h)
    assert abs(numeric - decay_rate(barrier, body)) < 1e-6

B = decay_rate()
u0 = B * vd
j0 = leakage(0.0)
i0 = width * length * j0
source_part, drain_part = closed_split(u0)
igs, igd = i0 * source_part, i0 * drain_part
fraction = igd / (igs + igd)

# Full channel solution with the unsimplified tunnelling law
current_scale = width * mobility * cap / length
vcrit = vsat * length / mobility


def device_charge(v):
    return vov - v


def device_leak(v):
    return length**2 * leakage(v) / (mobility * cap)


def full_split(drain_voltage):
    gain, loss, sol = terminal_changes(device_charge, device_leak,
                                       drain_voltage, vcrit)
    return gain * current_scale, loss * current_scale, sol


full_source, full_drain, full_solution = full_split(vd)
full_fraction = full_drain / (full_source + full_drain)
assert abs(full_fraction - fraction) < 0.02
channel_current = full_solution.y[1, 0] * current_scale - full_source

# Individual neglected effects
linear_v = vd * X
gradual_v = vov - np.sqrt(vov**2 - X * (2 * vov * vd - vd**2))
fraction_law = mean_position(leakage(linear_v))
fraction_profile = mean_position(np.exp(-B * gradual_v))
fraction_body = closed_fraction(decay_rate(body=body_factor) * vd)
fraction_level = closed_fraction(decay_rate(barrier_eV - level_eV) * vd)


def overlap_current(vox):
    return width*overlap*cap*vox*attempt_rate*np.exp(-action(vox))


ov_source, ov_drain = overlap_current(vg), overlap_current(vg - vd)
fraction_overlap = (igd + ov_drain) / (igs + igd + ov_source + ov_drain)
thermal = const.k * temperature / e
reverse = np.exp(-(vg - vd) / thermal)
rise = j0 * length**2 / (8 * mobility * cap * vov)

print(f"Oxide thickness: {thickness*1e9:.1f} nm; permittivity {kappa:.1f}")
print(f"Barrier: {barrier_eV:.1f} eV; oxide mass {mass_ratio:.1f} m_e")
print(f"Channel length, width: {length*1e6:.1f}, {width*1e6:.1f} um")
print(f"VG, VT, VD: {vg:.1f}, {vt:.1f}, {vd:.1f} V")
print(f"Overdrive, depletion drop: {vov:.1f}, {vdep:.1f} V")
print(f"Mobility: {mobility*1e4:.0f} cm2/Vs; temperature {temperature:.0f} K")
print(f"Saturation velocity: {vsat*100:.1e} cm/s")
print(f"Attempt rate: {attempt_rate:.1e} 1/s")
print(f"Oxide capacitance: {cap*100:.3f} uF/cm2")
print(f"Source oxide drop: {vox0:.2f} V")
print(f"Source oxide field: {vox0/thickness*1e-8:.2f} MV/cm")
print(f"WKB exponent at source: {action(vox0):.3f} (dimensionless)")
print(f"Charge part of B: {1/vov:.3f} 1/V")
print(f"Barrier part of B: {B-1/vov:.3f} 1/V")
print(f"Decay rate B: {B:.3f} 1/V; u = {u0:.4f}")
print(f"Source leakage density J0: {j0*1e-4:.3f} A/cm2")
print(f"I0 = W L J0: {i0*1e9:.3f} nA")
print(f"Closed form Igs: {igs*1e9:.3f} nA")
print(f"Closed form Igd: {igd*1e9:.3f} nA")
print(f"Closed form total: {(igs+igd)*1e9:.3f} nA")
print(f"Closed form drain fraction: {fraction:.4f}")
print(f"Channel current without leakage: {channel_current*1e6:.2f} uA")
print(f"Full solution Igs: {full_source*1e9:.3f} nA")
print(f"Full solution Igd: {full_drain*1e9:.3f} nA")
print(f"Full solution drain fraction: {full_fraction:.4f}")
print(f"Total, full/closed: {(full_source+full_drain)/(igs+igd):.4f}")
print(f"Drain fraction, full law on linear V: {fraction_law:.4f}")
print(f"Drain fraction, exponential on gradual V: {fraction_profile:.4f}")
print(f"Bulk-charge factor: {body_factor:.3f}; fraction {fraction_body:.4f}")
print(f"Surface bending used for that factor: {surface_bending:.2f} V")
print(f"Level raised {level_eV:.1f} eV: drain fraction {fraction_level:.4f}")
print(f"Overlap length at each end: {overlap*1e9:.0f} nm")
print(f"Overlap source, drain: {ov_source*1e9:.3f}, {ov_drain*1e9:.3f} nA")
print(f"Drain fraction with overlaps: {fraction_overlap:.4f}")
print(f"Reverse tunnelling factor at drain, nondegenerate: {reverse:.1e}")
print(f"Leakage-induced potential rise: {rise*1e6:.2f} uV")
print(f"Velocity-saturation ratio VD/(Ec L): {vd/vcrit:.3f}")
print(f"Strong-leakage test at VD=0: rise {zero_rise*1e3:.2f} mV")
print(f"Its drain fraction: {zero_drain/(zero_source+zero_drain):.6f}")
for voltage in (0.1, 0.2, 0.3):
    s, d, _ = full_split(voltage)
    print(f"VD={voltage:.1f} V: drain fraction closed "
          f"{closed_fraction(B*voltage):.4f}, full {d/(s+d):.4f}")
for u in (0.1, 1.0, 3.0, 10.0):
    s, d = closed_split(u)
    print(f"u={u:.1f}: Igs/I0={s:.4f}, Igd/I0={d:.4f}, fD={d/(s+d):.4f}")
print("all assertions hold")
```

Running it gives:

```
Oxide thickness: 1.5 nm; permittivity 3.9
Barrier: 3.1 eV; oxide mass 0.4 m_e
Channel length, width: 1.0, 1.0 um
VG, VT, VD: 1.2, 0.3, 0.3 V
Overdrive, depletion drop: 0.9, 0.3 V
Mobility: 200 cm2/Vs; temperature 300 K
Saturation velocity: 1.0e+07 cm/s
Attempt rate: 1.0e+13 1/s
Oxide capacitance: 2.302 uF/cm2
Source oxide drop: 1.20 V
Source oxide field: 8.00 MV/cm
WKB exponent at source: 15.332 (dimensionless)
Charge part of B: 1.111 1/V
Barrier part of B: 1.611 1/V
Decay rate B: 2.722 1/V; u = 0.8167
Source leakage density J0: 4.546 A/cm2
I0 = W L J0: 45.464 nA
Closed form Igs: 17.626 nA
Closed form Igd: 13.443 nA
Closed form total: 31.070 nA
Closed form drain fraction: 0.4327
Channel current without leakage: 97.73 uA
Full solution Igs: 18.043 nA
Full solution Igd: 13.501 nA
Full solution drain fraction: 0.4280
Total, full/closed: 1.0153
Drain fraction, full law on linear V: 0.4283
Drain fraction, exponential on gradual V: 0.4339
Bulk-charge factor: 1.158; fraction 0.4285
Surface bending used for that factor: 0.95 V
Level raised 0.2 eV: drain fraction 0.4308
Overlap length at each end: 20 nm
Overlap source, drain: 1.212, 0.567 nA
Drain fraction with overlaps: 0.4265
Reverse tunnelling factor at drain, nondegenerate: 7.6e-16
Leakage-induced potential rise: 13.71 uV
Velocity-saturation ratio VD/(Ec L): 0.060
Strong-leakage test at VD=0: rise 6.87 mV
Its drain fraction: 0.500000
VD=0.1 V: drain fraction closed 0.4773, full 0.4768
VD=0.2 V: drain fraction closed 0.4549, full 0.4526
VD=0.3 V: drain fraction closed 0.4327, full 0.4280
u=0.1: Igs/I0=0.4837, Igd/I0=0.4679, fD=0.4917
u=1.0: Igs/I0=0.3679, Igd/I0=0.2642, fD=0.4180
u=3.0: Igs/I0=0.2278, Igd/I0=0.0890, fD=0.2809
u=10.0: Igs/I0=0.0900, Igd/I0=0.0100, fD=0.1000
all assertions hold
```
